\section*{Lowest electron level of a short-period laminate: the period-squared shift}

\section{The decision: average the layers or resolve them?}

A simulation of an electron in a laminate can resolve each layer or replace the stack by one uniform layer at the average potential. The second choice is cheaper, but it puts the band edge too high. The decision depends on the size of that error and on how it grows with the period.

The model is one electron in an unbounded periodic stack, with growth axis $z$, period $L$ and one effective mass $m$ throughout. A fraction $f$ of each period is barrier at potential $V_0>0$; the rest is well at zero. The in-plane momentum is zero. Electron--electron interaction, lattice response and disorder are left out. Write
\begin{equation}
\beta=\frac{\hbar^2}{2m},\qquad
H=-\beta\frac{d^2}{dz^2}+V(z),\qquad \bar V=\langle V\rangle=fV_0,
\end{equation}
where $\langle\cdots\rangle$ is the average over one period. When $L$ varies, $f$, $V_0$ and $m$ stay fixed. This matters because a change of $f$ moves $\bar V$ itself.

The running example has $V_0=1$ eV and $m=0.3$ electron masses, so $\beta=0.1270$ eV nm$^2$. Each deposition cycle adds 0.1 nm. Six well cycles and four barrier cycles give $L=1$ nm, $f=0.4$ and $\bar V=0.400$ eV.

\section{Simplest case: one cosine}

Take first $V=\bar V+2V_1\cos Gz$ with $G=2\pi/L$. Without the ripple, the lowest state is the constant $1/\sqrt L$. The ripple couples it to $\sqrt{2/L}\,\cos Gz$, whose kinetic energy is $T=\beta G^2$. The coupling is
\begin{equation}
\int_0^L\frac{1}{\sqrt L}\,2V_1\cos Gz\,\sqrt{\frac2L}\cos Gz\,dz
=\frac{2\sqrt2\,V_1}{L}\,\frac L2=\sqrt2\,V_1 .
\end{equation}
The ripple has no diagonal element in either state, since $\cos Gz$ and $\cos^3Gz$ average to zero. Keeping these two states, and measuring energy from $\bar V$, we get
\begin{equation}
E(E-T)-2V_1^2=0,\qquad
E=\frac T2-\sqrt{\frac{T^2}{4}+2V_1^2}\simeq-\frac{2V_1^2}{T}
=-\frac{V_1^2L^2}{2\pi^2\beta}.
\end{equation}
The last form needs $|V_1|\ll T$. The factor $L^2$ comes from the denominator: a shorter ripple has the same height, but following it costs more kinetic energy. As $L\to0$ the electron sees the average.

In the example the first Fourier amplitude of the square profile is $|V_1|=0.3027$ eV and $T=5.014$ eV. Hence $2(0.3027)^2/5.014=0.0366$ eV. The ratio $|V_1|/T=0.06$ is small, so the last form applies.

\section{Any periodic profile}

\subsection{Why the lowest state is periodic}

Bloch states can have any wavevector, so we must show that the lowest has wavevector zero. Let $u_0$ be the lowest periodic state, with energy $E_0$. It can be taken real. Replacing it by $|u_0|$ leaves its energy unchanged, so $|u_0|$ is also a minimizer and solves the same equation. At a zero it would have zero slope too, and would then vanish everywhere. Hence $u_0$ has no zero and can be chosen positive.

Write any other state, periodic over some whole number of periods, as $\psi=u_0\chi$. Integrals run over that length. Then
\begin{align}
\int|\psi'|^2
&=\int\left[u_0'^2|\chi|^2+u_0u_0'(|\chi|^2)'+u_0^2|\chi'|^2\right]\nonumber\\
&=\int\left[u_0^2|\chi'|^2-u_0u_0''|\chi|^2\right],
\end{align}
because integrating the middle term by parts gives $-(u_0'^2+u_0u_0'')|\chi|^2$. Now use $-\beta u_0''+Vu_0=E_0u_0$:
\begin{equation}
\int\left(\beta|\psi'|^2+V|\psi|^2\right)
=E_0\int|\psi|^2+\beta\int u_0^2|\chi'|^2 .
\end{equation}
The last term is not negative, so no state lies below $E_0$.

\subsection{The sum and its scaling}

Let $U=V-\bar V=\sum_{G\ne0}V_Ge^{iGz}$, with $G=2\pi n/L$. The unperturbed state is constant, and $\langle U\rangle=0$ removes the first-order term. Periodic states with $G\neq0$ lie at $\beta G^2$, so the lowest is not degenerate. Second-order perturbation theory gives
\begin{equation}
\Delta E=-\sum_{G\ne0}\frac{|V_G|^2}{\beta G^2}
=-\frac{L^2}{4\pi^2\beta}\sum_{n\ne0}\frac{|V_n|^2}{n^2}.
\label{sum}
\end{equation}
If the profile is stretched without change of shape, $V(z)=v(z/L)$, then
$V_n=\int_0^1v(x)e^{-2\pi inx}dx$ does not contain $L$. The $L^2$ law therefore holds for every fixed periodic shape at this order. For the cosine, the two terms $n=\pm1$ return the earlier result.

\subsection{The same result in real space}

Define $W$ by $W'=U$ and $\langle W\rangle=0$. It is periodic because $U$ has zero mean. Its Fourier coefficients are $W_G=V_G/(iG)$, so Parseval's theorem turns the sum into
\begin{equation}
\Delta E=-\frac{\langle W^2\rangle}{\beta}.
\label{W}
\end{equation}
This form also shows how the energy is shared. To first order $\psi=1+\phi$ with $\beta\phi''=U$. One integration gives $\beta\phi'=W$; the constant is zero because both sides average to zero. The potential energy changes by
\begin{equation}
2\langle U\phi\rangle=2\langle W'\phi\rangle=-2\langle W\phi'\rangle
=-\frac{2\langle W^2\rangle}{\beta},
\end{equation}
while the kinetic energy rises by $\beta\langle\phi'^2\rangle=\langle W^2\rangle/\beta$. The electron gains energy by gathering in the wells and pays half of it back in curvature.

\section{Two layers}

In the barrier $U=(1-f)V_0$ over a length $fL$; in the well $U=-fV_0$ over $(1-f)L$. Thus $W$ is a triangular wave that rises and falls by
\begin{equation}
p=V_0f(1-f)L .
\end{equation}
On each straight piece $W$ takes all values between $-p/2$ and $p/2$ with equal weight. Its mean square is
\begin{equation}
\langle W^2\rangle=\frac1p\int_{-p/2}^{p/2}w^2\,dw=\frac{p^2}{12}.
\end{equation}
Equation (\ref{W}) then gives the level
\begin{equation}
E_0\simeq fV_0-\frac{V_0^2f^2(1-f)^2L^2}{12\beta}
=fV_0-\frac{mV_0^2f^2(1-f)^2L^2}{6\hbar^2}.
\label{main}
\end{equation}
The shift vanishes for $f\to0$ and $f\to1$, where one material is left. At fixed $L$ and $V_0$ its leading term is largest at $f=1/2$.

For the example, $p=1\times0.4\times0.6\times1=0.240$ eV nm, and
\begin{equation}
\frac{p^2}{12\beta}=\frac{0.0576}{12\times0.1270}\ \text{eV}=0.0378\ \text{eV}.
\end{equation}
The first harmonic supplies 97\% of this, so the higher harmonics add little here.

A second shape tests the general formula. For the sawtooth $V=V_0z/L$, put $y=z/L-1/2$. Then $U=V_0y$ and $W=V_0L(y^2/2-1/24)$. With $\langle y^2\rangle=1/12$ and $\langle y^4\rangle=1/80$,
\begin{equation}
\langle W^2\rangle=V_0^2L^2\left(\frac1{320}-\frac1{288}+\frac1{576}\right)
=\frac{V_0^2L^2}{720}.
\end{equation}
A plane-wave diagonalization at $L=0.2$ nm and $V_0=1$ eV agreed with the variance formula to within 0.5\% of the shift.

\section{How far can the estimate be trusted?}

\subsection{Bounds for any period}

A constant trial function has energy $\bar V$, so $E_0\le\bar V$. For a lower bound take a real periodic $\psi$ with $\langle\psi^2\rangle=1$. Integration by parts gives $\langle U\psi^2\rangle=-2\langle W\psi\psi'\rangle$, and completing the square gives
\begin{align}
\langle H\rangle-\bar V
&=\beta\langle\psi'^2\rangle-2\langle W\psi\psi'\rangle\nonumber\\
&=\beta\left\langle\left(\psi'-\frac{W\psi}{\beta}\right)^2\right\rangle
-\frac{\langle W^2\psi^2\rangle}{\beta}
\ge-\frac{\max W^2}{\beta}.
\end{align}
For two layers $\max W^2=p^2/4$, three times the mean square. Therefore
\begin{equation}
0\le\bar V-E_0\le\frac{p^2}{4\beta}.
\end{equation}
No expansion was used. In the example the ceiling is 0.113 eV; it is a guarantee, not an estimate of the shift.

\subsection{The next term}

The two-layer problem can also be solved by matching. Let $a=(1-f)L$ and $b=fL$ be the well and barrier widths. For $0<E<V_0$ the lowest state is even about the centre of each layer: a cosine in the well and a hyperbolic cosine in the barrier. Continuity of $\psi'/\psi$ at the interface requires
\begin{equation}
k\tan\frac{ka}{2}=\kappa\tanh\frac{\kappa b}{2},\qquad
k^2=\frac E\beta,\quad \kappa^2=\frac{V_0-E}{\beta}.
\label{match}
\end{equation}
Set $g=1-f$, $\varepsilon=E/V_0$ and $s=V_0L^2/\beta$. Use $\tan x=x+x^3/3+2x^5/15+\cdots$ and the same series for $\tanh x$ with the sign of the cubic term reversed. After multiplication by $2L/s$, equation (\ref{match}) becomes
\begin{align}
&\varepsilon g+\frac{s\varepsilon^2g^3}{12}+\frac{s^2\varepsilon^3g^5}{120}\nonumber\\
&\quad=(1-\varepsilon)f-\frac{s(1-\varepsilon)^2f^3}{12}
+\frac{s^2(1-\varepsilon)^3f^5}{120}+O(s^3).
\end{align}
Insert $\varepsilon=f+e_1s+e_2s^2$. The terms without $s$ cancel. Since $f+g=1$, the terms in $s$ give
\begin{equation}
e_1=-\frac{f^2g^3+g^2f^3}{12}=-\frac{f^2g^2}{12},
\end{equation}
which is the perturbative shift again. The terms in $s^2$ give
\begin{align}
e_2&=\frac{e_1fg(f^2-g^2)}6+\frac{f^3g^3(f^2-g^2)}{120}\nonumber\\
&=f^3g^3(f-g)\left(-\frac1{72}+\frac1{120}\right)
=\frac{f^3g^3(1-2f)}{180}.
\end{align}
Hence
\begin{equation}
\bar V-E_0=\frac{p^2}{12\beta}
\left[1-\frac{s\,f(1-f)(1-2f)}{15}+O(s^2)\right].
\end{equation}
The first correction is negative for thin barriers, positive for thin wells and zero at equal widths.

Here $s=7.87$, which looks too large for an expansion, but the coefficient is small: the bracket is $1-7.87\times0.24\times0.2/15=0.975$. The corrected shift is 0.0368 eV. The matching condition gives 0.0366 eV, so the leading formula is 3\% too high relative to that solution. Diagonalization and matching agreed within $2\times10^{-6}$ eV at periods of 0.5, 1, 2 and 4 nm.

\subsection{The long-period limit}

The quadratic law must fail eventually. Since $V\ge0$, the level cannot fall below zero. A half sine wave confined to one well is an allowed trial function, so
\begin{equation}
0\le E_0\le\frac{\beta\pi^2}{(1-f)^2L^2}.
\end{equation}
Thus $E_0\to0$ as $L\to\infty$, and the shift saturates at $fV_0$. With the composition and all other parameters held fixed, the model gives:
\begin{center}
\begin{tabular}{rrrr}
$L$ (nm) & solved (eV) & leading (eV) & ratio\\
0.5 & 0.0094 & 0.0095 & 0.993\\
1.0 & 0.0366 & 0.0378 & 0.969\\
2.0 & 0.1265 & 0.1512 & 0.837\\
4.0 & 0.2736 & 0.6047 & 0.452\\
30.0 & 0.3964 & 34.016 & 0.012
\end{tabular}
\end{center}
Between 0.1 and 0.2 nm, used as mathematical test points and not as possible layers, the local power of $L$ is 1.999. At 2 nm the leading formula already overestimates the solved shift by about 19\%. At 4 nm it exceeds even the limit of 0.400 eV.

\section{Two generalizations}

\subsection{Unequal masses}

Let the layers have $\beta_w$ and $\beta_b$, and require continuity of $\psi$ and of $\psi'/m$. Equation (\ref{match}) then has $\beta_w$ on its left and $\beta_b$ on its right, with each wavevector defined by its own mass. Expanding each side to its second term and multiplying by two gives
\begin{equation}
Ea+\frac{E^2a^3}{12\beta_w}
=(V_0-E)b-\frac{(V_0-E)^2b^3}{12\beta_b}.
\end{equation}
Put $E=fV_0-\delta$. The terms linear in $E$ and $V_0$ combine to $-\delta L$; in the others use $E\simeq fV_0$. Thus
\begin{equation}
\delta=\frac{V_0^2f^2(1-f)^2L^2}{12}
\left(\frac{1-f}{\beta_w}+\frac f{\beta_b}\right).
\end{equation}
The mass in (\ref{main}) becomes the thickness-weighted mean. For masses of 0.2 in the well and 0.4 in the barrier the mean is 0.28. Matching then gives a shift of 0.0339 eV at $L=1$ nm.

\subsection{A film of finite thickness}

Hard walls a distance $D$ apart force an envelope with $q=\pi/D$. Its kinetic energy at $D=10$ nm is $\beta q^2=0.0125$ eV. Adding this to the periodic level of 0.3634 eV gives 0.3759 eV. A finite-difference solution for the whole ten-period film gives 0.3756 eV.

The small difference has the size expected from a heavier miniband mass. At wavevector $q$ the denominators in (\ref{sum}) become $\beta(G^2+2Gq)$. Pairing $G$ with $-G$ replaces $1/G^2$ by $(1+4q^2/G^2)/G^2$ to order $q^2$. The level therefore falls by a further
\begin{equation}
4\beta q^2\sum_{G\ne0}\frac{|V_G|^2}{(\beta G^2)^2}
\simeq0.0125\times\frac{8(0.3027)^2}{(5.014)^2}\ \text{eV}
\simeq0.0004\ \text{eV}.
\end{equation}
The period-squared shift thus survives in this film. Confinement lifts the level by a third of the shift, but it lifts the averaged film by nearly the same amount, to $0.400+0.0125=0.4125$ eV. The error of averaging is therefore 0.0370 eV, no smaller than in the unbounded stack.

\section{Beside a real laminate}

The parameters lie in the rough regime of Al$_2$O$_3$/HfO$_2$ laminates grown by atomic layer deposition: an offset of order 1 eV, a mass of a few tenths and about 0.1 nm per cycle. These are assumed inputs, not measured values for a given film. Reported offsets for this pair depend on phase and method and can be well below 1 eV, and the leading shift scales as $V_0^2$. Such films are often amorphous, and a single envelope mass across the two oxides is itself an assumption. Sublayers of 0.4 and 0.6 nm are very thin, and they may not close into separate films. Linear interface ramps 0.2 nm wide lower the model shift from 0.037 to 0.032 eV. The parabolic band is a more serious weakness, because the main virtual state lies 5 eV up. A one-band nonparabolic estimate, $E(1+E/E_g)=\beta k^2$ with $E_g=6$ eV, raises the shift to 0.057 eV, 55\% above the parabolic solution. That estimate leaves out the lower band, which produces the nonparabolicity. In a two-band model with the same dispersion, and with both band edges following $V$, the reduced overlap between the states and the repulsion from the lower band together cancel the rise, and the second-order sum (\ref{sum}) returns unchanged. The correction thus depends on the band model. Within such models the shift is several hundredths of an eV, and the example supports no finer figure.

Other effects move or blur the whole edge. One extra barrier cycle in every period, with the well unchanged, raises $\bar V$ by 0.055 eV, more than the shift. A field of 1 MV/cm drops 0.10 eV across one period, so the flat-band level no longer describes the film as a whole. With a rough mobility $\mu=10$ cm$^2$/Vs, the lifetime $\tau=m\mu/e$ gives $\hbar/\tau=0.39$ eV. That is ten times the shift: a sharp Bloch edge would not be resolved, and the lifetime picture is itself doubtful. The weak-coupling polaron estimate of the lowering of the edge, coupling constant times phonon energy, is $1.66\times0.050=0.083$ eV for a rough phonon energy of 0.050 eV and rough permittivities of 4 (fast) and 15 (static). With such inputs this is a size, not a prediction.

\section{The decision for a given tolerance}

Suppose an edge error $\eta$ is acceptable. Where the leading formula holds, averaging is adequate if
\begin{equation}
L\le\frac{\sqrt{12\beta\eta}}{V_0f(1-f)}.
\end{equation}
For $\eta=0.01$ eV the example gives $L\le0.51$ nm, so its 1 nm period fails this requirement. For thin wells, $f>1/2$, the limit needs a margin, because the next term makes the shift larger than the leading formula. With the same $V_0$, $m$ and $\eta$ but $f=0.8$, the error at the limit is about 3\% above $\eta$. The excess grows quickly as the wells thin: about 7\% at $f=0.9$, 17\% at $f=0.95$ and nearly 50\% at $f=0.98$, where the matching condition should replace the rule. At 300 K the thermal energy is 0.0259 eV. For a dilute electron gas with fixed Fermi level and density of states, omitting the shift makes the calculated density too low by a factor $\exp(0.0366/0.0259)\simeq4$. A uniform layer can still be used if its edge is set at $\bar V-p^2/(12\beta)$ instead of $\bar V$. This repair applies to short periods and slowly varying envelopes; at 2 nm and above, the level in this example should come from the matching condition.

\section*{Computed results}
\begin{verbatim}
offset V0 = 1.00 eV
effective mass = 0.30 electron masses
growth per cycle = 0.10 nm
well, barrier cycles = 6, 4
period L = 1.00 nm; barrier fraction f = 0.40
hbar^2/2m = 0.12700 eV nm^2
strength s = 7.874 (no unit)
average potential = 0.4000 eV
peak-to-peak W = 0.2400 eV nm
first Fourier amplitude |V_1| = 0.3027 eV
first virtual state energy = 5.014 eV
n = +1 and -1 terms of shift = 0.03656 eV
their share of the sum = 96.73 %
second-order shift = 0.03780 eV
next-order factor = 0.9748 (no unit)
corrected shift = 0.03684 eV
exact model shift = 0.03662 eV
exact model level = 0.36338 eV
upper bound on shift = 0.11339 eV
power of L between 0.1 and 0.2 nm = 1.9989
L (nm) | s | exact shift (eV) | second order (eV) | ratio
  0.5 |     1.97 | 0.00939 | 0.00945 | 0.9933
  1.0 |     7.87 | 0.03662 | 0.03780 | 0.9690
  2.0 |    31.50 | 0.12653 | 0.15118 | 0.8370
  4.0 |   125.98 | 0.27359 | 0.60473 | 0.4524
  8.0 |   503.94 | 0.35883 | 2.41891 | 0.1483
 30.0 |  7086.65 | 0.39642 | 34.01591 | 0.0117
Neglected effects, rough inputs:
masses well 0.2, barrier 0.4: mean 0.280
shift with these masses = 0.03394 eV
shift with 0.2 nm graded interfaces = 0.03174 eV
shift, nonparabolic, gap 6.0 eV = 0.05663 eV
film thickness = 10.0 nm
confinement energy = 0.01253 eV
lowest level of whole film = 0.37556 eV
one extra barrier cycle: average rises 0.0545 eV
field 1.0 MV/cm: drop per period = 0.1000 eV
triangular-well level in this field = 0.2532 eV
thermal energy at 300 K = 0.02585 eV
Fermi energy at 1e+18 cm^-3 = 0.01215 eV
broadening at 10 cm2/Vs = 0.386 eV
phonon energy = 0.050 eV
permittivities = 4.0 (fast), 15.0 (static)
polaron coupling = 1.656 (no unit)
polaron lowering = 0.0828 eV
\end{verbatim}
